# Holstein's nonadiabatic polaron hop and its classical activation energy: test program

```python
"""Nonadiabatic small-polaron hopping (Holstein model), tested numerically.
Result under test, for one carrier hopping between equivalent sites:
  W = J^2/(hbar^2 w) sqrt(pi sinh(hbar w/2kT)/S) exp(-2 S tanh(hbar w/4kT))
with classical limit exp(-E_b/2kT).
J: transfer energy; w: phonon angular frequency; E_b = S hbar w: binding
energy; S: binding in phonon quanta; kT: thermal energy.
Energies are in eV. Inside integrals, time is in 1/w and frequency in w.
A spread of phonon frequencies makes the golden-rule integral converge once
its constant elastic term is subtracted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import i0, ive

K_B = const.k / const.e
HBAR = const.hbar / const.e

# Illustrative round parameters, not fitted to any material
PHONON = 0.050
BINDING = 0.50
TRANSFER = 0.010
HOP_NM = 0.30
SPREAD = 0.40          # half-width of phonon band divided by its centre
S = BINDING / PHONON
T_ROOM = 300.0


def close(value, reference, tolerance):
    return abs(value / reference - 1.0) < tolerance


def phonon_band(spread):
    """Frequencies and Huang-Rhys weights (sum 2S) of a smooth narrow band."""
    u, weight = np.polynomial.legendre.leggauss(160)
    weight = weight * (1 - u**2)**2
    return 1 + spread * u, 2 * S * weight / weight.sum()


def golden_rule(temp, drop=0.0, spread=SPREAD, real_axis=False):
    """Hop rate in 1/s by time quadrature; drop = energy released (eV)."""
    freq, weight = phonon_band(spread)
    x = freq * PHONON / (2 * K_B * temp)
    step = 0.02
    tau = np.arange(-7500, 7501) * step
    decay = np.sum(weight / np.tanh(x))
    phase = np.outer(tau, freq)
    bias = drop / PHONON
    if real_axis:
        n = 1 / np.expm1(2 * x)
        phi = np.exp(-1j * phase) @ (weight * (n + 1))
        phi = phi + np.exp(1j * phase) @ (weight * n)
        values = (np.exp(phi - decay) - np.exp(-decay)) * np.exp(1j * bias * tau)
        integral = np.sum(values).real * step
    else:
        phi = np.cos(phase) @ (weight / np.sinh(x))
        values = (np.exp(phi - decay) - np.exp(-decay)) * np.cos(bias * tau)
        integral = np.sum(values) * step * np.exp(drop / (2 * K_B * temp))
    return TRANSFER**2 / (PHONON * HBAR) * integral


def band_saddle(temp, drop=0.0):
    """Saddle-point rate with the phonon spread kept."""
    freq, weight = phonon_band(SPREAD)
    x = freq * PHONON / (2 * K_B * temp)
    curvature = np.sum(weight * freq**2 / np.sinh(x))
    exponent = -np.sum(weight * np.tanh(x / 2))
    exponent += drop / (2 * K_B * temp) - (drop / PHONON)**2 / (2 * curvature)
    return (TRANSFER**2 / (PHONON * HBAR)
            * np.sqrt(2 * np.pi / curvature) * np.exp(exponent))


def holstein(temp, quanta=S):
    """Single-frequency closed formula, 1/s."""
    x = PHONON / (2 * K_B * temp)
    return (TRANSFER**2 / (PHONON * HBAR) * np.sqrt(np.pi * np.sinh(x) / quanta)
            * np.exp(-2 * quanta * np.tanh(x / 2)))


def classical(temp, transfer=TRANSFER):
    kt = K_B * temp
    return (transfer**2 / HBAR * np.sqrt(np.pi / (2 * BINDING * kt))
            * np.exp(-BINDING / (2 * kt)))


kt = K_B * T_ROOM
x_room = PHONON / (2 * kt)

# Displaced oscillator by diagonalization: binding and Franck-Condon sum
size = 220
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
levels, states = np.linalg.eigh(np.diag(np.arange(size) * 1.0)
                                - np.sqrt(S) * (ladder + ladder.T))
assert abs(levels[0] + S) < 1e-8
overlap = states**2        # row: undisplaced level, column: displaced level
boltz = np.exp(-2 * x_room * np.arange(25))
boltz /= boltz.sum()
fc_sum = 0.0
for gain in range(-50, 51):
    first = sum(boltz[n] * overlap[n + gain, n]
                for n in range(25) if n + gain >= 0)
    second = sum(boltz[n] * overlap[n, n - gain]
                 for n in range(25) if n - gain >= 0)
    fc_sum += first * second
fc_formula = np.exp(-2 * S / np.tanh(x_room)) * i0(2 * S / np.sinh(x_room))
assert close(fc_sum, fc_formula, 1e-7)

# Contour shift and detailed balance, from the unshifted integral
w_room = golden_rule(T_ROOM)
w_real = golden_rule(T_ROOM, real_axis=True)
assert close(w_real, w_room, 1e-6)
down = golden_rule(T_ROOM, 0.1, real_axis=True)
up = golden_rule(T_ROOM, -0.1, real_axis=True)
assert close(down / up, np.exp(0.1 / kt), 1e-4)

# Saddle-point formula, with and without bias; tolerance covers the
# neglected relative correction of order sinh(x)/(16 S) and recurrences
for temp in (300.0, 600.0, 1200.0):
    assert close(golden_rule(temp), band_saddle(temp), 0.02)
assert close(golden_rule(T_ROOM, 0.12), band_saddle(T_ROOM, 0.12), 0.02)

# Classical limit of the quantum integral (a test temperature, not a device)
assert close(golden_rule(3000.0), classical(3000.0), 0.01)

# Classical barrier: lowest energy on the crossing surface q1 = q2
force = np.sqrt(2 * BINDING)


def energy_first(q1, q2):
    return 0.5 * q1**2 + 0.5 * q2**2 - force * q1


crossing = minimize_scalar(lambda q: energy_first(q, q)).fun
minimum = minimize_scalar(lambda q: energy_first(q, 0.0)).fun
barrier = crossing - minimum
assert close(barrier, BINDING / 2, 1e-6)


# Local activation energy from the one-period Bessel rate
def log_bessel_rate(beta):
    x = beta * PHONON / 2
    z = 2 * S / np.sinh(x)
    return np.log(ive(0, z)) + z - 2 * S / np.tanh(x)


beta = 1 / kt
db = 1e-3 * beta
slope = -(log_bessel_rate(beta + db) - log_bessel_rate(beta - db)) / (2 * db)
act_exponent = BINDING / 2 / np.cosh(x_room / 2)**2
act_total = act_exponent - PHONON / 4 / np.tanh(x_room)
assert close(slope, act_total, 0.01)


# Landau-Zener transmission averaged over the thermal crossing flux
def transmission(transfer):
    a = np.pi * transfer**2 / (PHONON * np.sqrt(BINDING * kt))

    def integrand(v):
        p = -np.expm1(-a / v)
        return v * np.exp(-v**2 / 2) * 2 * p / (1 + p)
    return quad(integrand, 0, 1, limit=200)[0] + quad(integrand, 1, 12)[0]


def weak_transmission(transfer):
    attempts = PHONON / HBAR / (2 * np.pi) * np.exp(-barrier / kt)
    return classical(T_ROOM, transfer) / attempts


assert close(transmission(1e-4), weak_transmission(1e-4), 0.01)

# Shared polar distortion: two charged shells, wave-vector integral.
# The radius is set independently of the binding energy, so the resulting
# barrier and rate factor are illustrative, not estimates for a material.
RADIUS_NM = 0.12
y = (np.arange(200000) + 0.5) * 0.01
sinc_self = (np.sin(y) / y)**2
sinc_pair = np.sin(y * HOP_NM / RADIUS_NM) / (y * HOP_NM / RADIUS_NM)
shell = 2 / np.pi * (np.sum(sinc_self * (1 - sinc_pair)) * 0.01 + 1 / (2 * 2000.0))
share = 1 - RADIUS_NM / HOP_NM
assert close(shell, share, 1e-4)

# Validity limits that must show up
narrow_ratio = golden_rule(T_ROOM, spread=0.1) / holstein(T_ROOM)
assert narrow_ratio > 1.5
assert abs(golden_rule(75.0) / holstein(75.0) - 1) > 0.2

w_formula = holstein(T_ROOM)
mobility = (HOP_NM * 1e-7)**2 * w_formula / kt
print("INPUTS (rough round values)")
print(f"phonon energy = {PHONON*1e3:.1f} meV")
print(f"binding energy E_b = {BINDING:.3f} eV")
print(f"S = {S:.2f}")
print(f"transfer energy J = {TRANSFER*1e3:.1f} meV")
print(f"hop length = {HOP_NM:.2f} nm")
print(f"phonon band half-width / centre = {SPREAD:.2f}")
print("AT 300 K")
print(f"kT = {kt*1e3:.3f} meV")
print(f"phonon energy/4kT = {x_room/2:.4f}")
print(f"tanh(phonon energy/4kT) = {np.tanh(x_room/2):.4f}")
print(f"quantum exponent = {-2*S*np.tanh(x_room/2):.3f}")
print(f"classical exponent = {-BINDING/(2*kt):.3f}")
print(f"saddle sharpness 2S/sinh(x) = {2*S/np.sinh(x_room):.2f}")
print(f"Franck-Condon sum, diagonalized = {fc_sum:.6e}")
print(f"Franck-Condon sum, Bessel form = {fc_formula:.6e}")
print(f"rate, closed formula = {w_formula:.4e} 1/s")
print(f"rate, shifted integral = {w_room:.4e} 1/s")
print(f"rate, real-axis integral = {w_real:.4e} 1/s")
print(f"rate, classical = {classical(T_ROOM):.4e} 1/s")
print(f"mobility, closed formula = {mobility:.3e} cm2/Vs")
print(f"classical barrier, minimized = {barrier:.4f} eV")
print(f"activation from exponent = {act_exponent:.4f} eV")
print(f"activation of W, formula = {act_total:.4f} eV")
print(f"activation of W, Bessel slope = {slope:.4f} eV")
print("T(K): sharpness, exponent, integral/formula, formula/classical")
for temp in (75.0, 150.0, 300.0, 600.0, 1200.0):
    x = PHONON / (2 * K_B * temp)
    print(f"{temp:.0f}: {2*S/np.sinh(x):.2f}, {-2*S*np.tanh(x/2):.3f}, "
          f"{golden_rule(temp)/holstein(temp):.3f}, "
          f"{holstein(temp)/classical(temp):.3e}")
print("NEGLECTED EFFECTS AT 300 K")
print(f"integral/formula, band half-width 0.10 = {narrow_ratio:.3f}")
for transfer in (TRANSFER, 0.100):
    print(f"J = {transfer*1e3:.0f} meV, barrier lowering left out: weak transmission = "
          f"{weak_transmission(transfer):.3f}, Landau-Zener = "
          f"{transmission(transfer):.3f}")
print(f"shell radius (set independently of E_b) = {RADIUS_NM:.2f} nm, lambda/2E_b = {share:.3f}")
print(f"barrier with shared distortion = {BINDING/2*share:.3f} eV")
print(f"rate factor, shared distortion = {holstein(T_ROOM, S*share)/w_formula:.1f}")
for field in (1.0, 4.0):
    drop = field * 1e8 * HOP_NM * 1e-9
    net = golden_rule(T_ROOM, drop) - golden_rule(T_ROOM, -drop)
    print(f"{field:.0f} MV/cm: drop = {drop:.3f} eV, drift/linear drift = "
          f"{net/(w_room*drop/kt):.3f}")
print(f"rate factor, 0.1 eV uphill = {golden_rule(T_ROOM, -0.1)/w_room:.4f}")
branches = np.array([0.025, 0.100])
two_branch = -np.sum(BINDING / branches * np.tanh(branches / (4 * kt)))
print(f"exponent, equal lambda in 25 and 100 meV = {two_branch:.3f}")
coherent = TRANSFER * np.exp(-S / np.tanh(x_room))
print(f"coherent transfer energy = {coherent:.3e} eV")
print(f"hbar times hop rate = {HBAR*w_formula:.3e} eV")
release = BINDING - 6 * TRANSFER
print(f"release energy to model band = {release:.3f} eV")
print(f"Boltzmann factor of release = {np.exp(-release/kt):.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough round values)
phonon energy = 50.0 meV
binding energy E_b = 0.500 eV
S = 10.00
transfer energy J = 10.0 meV
hop length = 0.30 nm
phonon band half-width / centre = 0.40
AT 300 K
kT = 25.852 meV
phonon energy/4kT = 0.4835
tanh(phonon energy/4kT) = 0.4491
quantum exponent = -8.981
classical exponent = -9.670
saddle sharpness 2S/sinh(x) = 17.78
Franck-Condon sum, diagonalized = 1.198479e-05
Franck-Condon sum, Bessel form = 1.198479e-05
rate, closed formula = 2.2716e+08 1/s
rate, shifted integral = 2.3932e+08 1/s
rate, real-axis integral = 2.3932e+08 1/s
rate, classical = 1.0572e+08 1/s
mobility, closed formula = 7.908e-06 cm2/Vs
classical barrier, minimized = 0.2500 eV
activation from exponent = 0.1996 eV
activation of W, formula = 0.1829 eV
activation of W, Bessel slope = 0.1826 eV
T(K): sharpness, exponent, integral/formula, formula/classical
75: 0.84, -19.181, 0.487, 7.321e+08
150: 5.91, -14.948, 1.419, 1.070e+02
300: 17.78, -8.981, 1.054, 2.149e+00
600: 39.79, -4.743, 1.011, 1.118e+00
1200: 81.93, -2.406, 1.003, 1.017e+00
NEGLECTED EFFECTS AT 300 K
integral/formula, band half-width 0.10 = 2.609
J = 10 meV, barrier lowering left out: weak transmission = 0.139, Landau-Zener = 0.114
J = 100 meV, barrier lowering left out: weak transmission = 13.853, Landau-Zener = 0.987
shell radius (set independently of E_b) = 0.12 nm, lambda/2E_b = 0.600
barrier with shared distortion = 0.150 eV
rate factor, shared distortion = 46.9
1 MV/cm: drop = 0.030 eV, drift/linear drift = 1.042
4 MV/cm: drop = 0.120 eV, drift/linear drift = 1.830
rate factor, 0.1 eV uphill = 0.1286
exponent, equal lambda in 25 and 100 meV = -8.480
coherent transfer energy = 1.546e-08 eV
hbar times hop rate = 1.495e-07 eV
release energy to model band = 0.440 eV
Boltzmann factor of release = 4.06e-08
ALL CHECKS PASSED
```
